# Valley splitting at Si/SiO₂: which field goes into the formula?

For a silicon inversion layer in a strong field, the valley splitting from one sharp interface is

$$E_v=\frac{2v\,eF}{V_0}.$$

This page examines one assumption behind it: that the field $F$ is the same across the whole electron layer.

## Conventions and premises

- Silicon fills $z>0$. The oxide, $z<0$, is a flat barrier of height $V_0$, with the same effective mass $m$ as silicon.
- $e>0$, and $F>0$ is the field strength that presses electrons against the interface.
- All electrons share one real, normalised envelope $\chi(z)$, built from the two valleys at $\pm k_0$ along $z$.
- The interface couples these valleys through $v\,\delta(z)$, with $v>0$ an energy times a length, treated to first order.
- The barrier is high enough that the electron's weight in the oxide is dropped against 1.
- Electrons interact through their mean electrostatic field. Image forces, exchange and correlation are left out.

## Where the assumption enters

The intervalley matrix element is $\Delta=v\,\chi(0)^2$. The two-valley matrix with off-diagonal element $\Delta$ has eigenvalues $\pm\Delta$, so $E_v=2v\,\chi(0)^2$.

To find $\chi(0)^2$, use force balance. In a bound state $\langle[p,H]\rangle=0$, hence $\langle dV/dz\rangle=0$. The barrier step contributes $-V_0\,\delta(z)$ to $dV/dz$ and the field contributes $eF(z)$ in silicon:

$$V_0\,\chi(0)^2=\int_0^\infty eF(z)\,\chi(z)^2\,dz .$$

**The assumption enters here.** If $F$ is constant, it leaves the integral and $\chi(0)^2=eF/V_0$.

## Dropping it

Let $N_s$ be the sheet density of electrons and $N_d$ that of depletion charge, all of which lies beyond the electron layer. With zero field deep in the silicon, Gauss's law gives

$$F(z)=\frac{e}{\varepsilon\varepsilon_0}\left[N_d+N_s\,Q(z)\right],\qquad Q(z)=\int_z^\infty\chi(z')^2\,dz' .$$

At the interface $Q(0)=1$, so the field there is $F_s=e(N_d+N_s)/(\varepsilon\varepsilon_0)$. Deeper in, electrons closer to the interface no longer contribute.

Because $dQ/dz=-\chi^2$,

$$\int_0^\infty \chi^2Q\,dz=\frac{Q(0)^2}{2}=\frac12 ,$$

whatever the shape of $\chi$. The mean field therefore contains $N_d+N_s/2$, and

$$E_v=\frac{2v\,eF_s}{V_0}\left(1-\frac f2\right),\qquad f=\frac{N_s}{N_d+N_s}.$$

The correction to the formula with $F=F_s$ is $-f/2$. Under the premises above, no higher powers of $f$ follow. For $N_s\to0$ the uniform-field result returns; for $N_d\to0$ the splitting is half of it.

## Size in an inversion layer

The model uses $\varepsilon=$ 11.7 for silicon (compiled value, Ioffe Institute, 300 K). The other parameters are assumed: $N_s=$ 10¹² cm⁻², $N_d=$ 2 × 10¹¹ cm⁻², $V_0=$ 3 eV and $v=$ 50 meV nm.

| Quantity | Value |
|---|---|
| Interface field $F_s$ | 18.6 MV/m |
| Electron share $f$ | 0.833 |
| $E_v$ with uniform field $F_s$ | 0.619 meV |
| $E_v$ with the varying field | 0.361 meV |
| Reduction $f/2$ | 41.7 % |

The two splittings depend on the assumed $v$ and $V_0$, but the relative reduction depends on the two sheet densities alone. In the formula $E_v=2v\,eF/V_0$, insert the field averaged over the electrons, $F=e(N_d+N_s/2)/(\varepsilon\varepsilon_0)$.